# Why Residual Neutron Scattering after Contrast Matching Reveals Closed Pores

A model porous film has 22.3 % of its volume in pores that reach the surface. When these are filled with a liquid that neutrons cannot distinguish from the solid skeleton, the small-angle scattering falls, but 18 % of its integral over all scattering vectors remains. Where does the remainder come from, and what must be true of the film before it can be read as a sign of closed pores?

## The model film

Coherent small-angle scattering depends on the scattering-length density (SLD) \(\rho(\mathbf r)\), the sum of the bound coherent scattering lengths of the nuclei per unit volume. The film has three parts:

- a skeleton of volume fraction \(\phi_s\) and uniform SLD \(\rho_s\);
- open pores of fraction \(\phi_o\), connected to the surface and filled with a liquid of SLD \(\rho_L\);
- closed pores of fraction \(\phi_c\), which the liquid does not reach and whose SLD is taken as zero.

The liquid is assumed to fill every open pore, and neither to swell the skeleton nor to exchange hydrogen with it.

In the example the skeleton has the composition HSiO\(_{1.5}\) and a density of 1.5 g/cm³, which gives \(\rho_s=1.550\times10^{10}\) cm⁻². The liquid is a mixture of ordinary toluene (0.946 in the same unit) and deuterated toluene (5.645). These values use rounded scattering lengths and densities; tabulated data at 20–25 °C shift them by up to 0.01 and 0.02, and the matching fraction below by up to 0.002. If the volumes add on mixing, the SLD is linear in the volume fraction \(x\) of the deuterated liquid, and the match requires

\[
x=\frac{1.550-0.946}{5.645-0.946}\approx0.129 .
\]

The geometry is a cube of edge 48 nm that repeats sideways. It holds 12 straight open channels of radius 4 nm, some of them overlapping, and 120 isolated spheres of radius 2 nm. Liquid enters at the top face and goes wherever connected pore space leads it. This leaves \(\phi_o=0.2234\), \(\phi_c=0.0364\) and \(\phi_s=0.7402\). For the intensities the cube is repeated in depth as well, so the channel mouths do not scatter.

## What the match removes

The scattered intensity per unit volume and solid angle is

\[
I(\mathbf q)=\frac{1}{V}\left|\int_V\rho(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r\right|^2 .
\]

Apart from reflection at the outer faces of the film, which is left out here, a constant SLD contributes only to the forward beam, \(\mathbf q=0\). The constant \(\rho_s\) may therefore be subtracted everywhere without changing the intensity at any other \(\mathbf q\). Let \(\chi_o\) and \(\chi_c\) equal 1 inside open and closed pores respectively and 0 elsewhere, and let \(d=\rho_L-\rho_s\). The skeleton is now at zero, the open pores at \(d\), and the closed pores at \(0-\rho_s\):

\[
\delta\rho=d\,\chi_o-\rho_s\,\chi_c .
\]

With \(F_o\) and \(F_c\) the Fourier transforms of \(\chi_o\) and \(\chi_c\), and \(S_{ab}=\mathrm{Re}(F_aF_b^*)/V\), squaring gives

\[
I=d^2S_{oo}-2d\,\rho_s S_{oc}+\rho_s^2S_{cc}.
\]

At the match, \(d=0\). The scattering of the open pores vanishes, and so does their interference with the closed ones. What is left is

\[
I_{\rm match}(\mathbf q)=\rho_s^2S_{cc}(\mathbf q).
\]

The remainder is thus the complete scattering pattern of the closed pores, as if they were cut into a solid block. In the example it was tested against the analytic amplitudes of 120 spheres at their known positions. Up to 0.79 nm⁻¹ the rms difference is 1.6 % of the rms intensity, with spheres drawn on a grid of 0.5 nm.

## How much remains

A single number for the whole pattern is the invariant

\[
Q=\int\frac{d^3q}{(2\pi)^3}\,I(\mathbf q),
\]

with the forward beam left out. By Parseval's theorem it equals the volume average of \(\delta\rho^2\), less the square of the mean, which is the forward part. It is therefore the variance of the SLD.

Since \(\chi^2=\chi\), each pore function has variance \(\phi-\phi^2=\phi(1-\phi)\). No point lies in both kinds of pore, so \(\langle\chi_o\chi_c\rangle=0\) and the covariance is \(-\phi_o\phi_c\). The cross term in the variance of \(d\chi_o-\rho_s\chi_c\) is \(-2d\rho_s\) times this covariance, that is \(+2d\rho_s\phi_o\phi_c\):

\[
Q=d^2\phi_o(1-\phi_o)+2d\rho_s\phi_o\phi_c+\rho_s^2\phi_c(1-\phi_c).
\]

Two cases explain the opening number. With empty pores \(d=-\rho_s\), and the terms combine into \(\rho_s^2\phi(1-\phi)\), where \(\phi=\phi_o+\phi_c=0.2598\) is the total porosity:

\[
Q_{\rm dry}=1.550^2\times0.2598\times0.7402\approx0.462 ,
\]

in units of \(10^{20}\) cm⁻⁴. At the match,

\[
Q_{\rm match}=\rho_s^2\phi_c(1-\phi_c)=1.550^2\times0.0364\times0.9636\approx0.084 .
\]

The ratio is 0.18. It exceeds the closed share of the pore volume, \(0.0364/0.2598=0.14\), because the factor \(1-\phi\) is larger for the closed pores alone.

For \(0<\phi_c<1\), \(Q_{\rm match}\) is positive, so closed pores cannot hide from a measurement over all \(q\). If there are none, the matched film is uniform and \(Q_{\rm match}=0\). Under the stated assumptions, then, a remainder exists if and only if closed pores exist. Their fraction follows from \(\phi_c^2-\phi_c+Q_{\rm match}/\rho_s^2=0\). The smaller root applies when closed pores fill less than half the volume:

\[
\phi_c=\tfrac12\left(1-\sqrt{1-4Q_{\rm match}/\rho_s^2}\right)=\tfrac12\left(1-\sqrt{1-0.140}\right)\approx0.036 .
\]

The cause can be checked by intervention. If a narrow throat is cut from each sphere to the surface, the dry invariant rises slightly, to 0.468, because the throats add empty volume. After filling with the same liquid the invariant is zero. The spheres are still there; what they have lost is their isolation.

## The remainder depends on \(q\)

Averaged over directions, the intensity at 0.2–0.4 nm⁻¹ falls from 12.9 to 0.31 cm⁻¹ on filling, so only 2.4 % survives. At 0.9–1.1 nm⁻¹ it falls from 0.173 to 0.127 cm⁻¹, and 74 % survives. The part that the match removes, which comes from the open pores and their interference with the closed ones, is thus 98 % of the dry intensity in the first band and 26 % in the second. The high value in the second band is special: the form factor of a channel, \(2J_1(qR)/(qR)\), has its first zero at \(q=3.83/R=0.96\) nm⁻¹, and with channel radii of 3 or 4.5 nm only about 45 % survives there. The band values also belong to one random arrangement in a small cell; other arrangements give 2.0–3.5 % and 61–72 %. The surviving fraction in one band therefore does not, in general, give the closed share of the porosity.

The fraction also depends on direction. Long parallel channels scatter only at right angles to their axes. With the beam along them, \(\mathbf q\) lies nearly in the film plane, the open pores weigh more, and a smaller fraction survives than in the average over directions. The invariant of such a film needs the other directions as well.

## The darkest liquid is not the matching liquid

It is tempting to find \(\rho_s\) by varying the mixture until the scattering is weakest. Setting the derivative of \(Q\) with respect to \(d\) to zero gives

\[
2d\,\phi_o(1-\phi_o)+2\rho_s\phi_o\phi_c=0
\quad\Rightarrow\quad
d=-\rho_s\frac{\phi_c}{1-\phi_o}.
\]

The minimum lies at

\[
\rho_L=\rho_s\left(1-\frac{\phi_c}{1-\phi_o}\right)=\rho_s\frac{\phi_s}{1-\phi_o},
\]

which is the mean SLD of everything outside the open pores, closed voids included. Inserting this \(d\) into \(Q\), the first two terms give \(\rho_s^2\phi_o\phi_c^2/(1-\phi_o)\) with weights \(+1\) and \(-2\), so

\[
Q_{\min}=\rho_s^2\left[\phi_c(1-\phi_c)-\frac{\phi_o\phi_c^2}{1-\phi_o}\right]
=\rho_s^2\,\frac{\phi_c\,\phi_s}{1-\phi_o}.
\]

The last step uses \((1-\phi_c)(1-\phi_o)-\phi_o\phi_c=1-\phi_o-\phi_c=\phi_s\). The minimum is still positive, so the presence of closed pores is not missed, but their amount is misjudged. In the example the minimum lies at 1.477 instead of 1.550, with \(Q_{\min}=0.0833\). Taking 1.477 for the skeleton gives \(\phi(1-\phi)=0.0833/1.477^2=0.0382\), hence \(\phi\approx0.040\), about 9 % too high relative to the true 0.0364.

At fixed \(q\) the minimum of \(I\) lies at \(d=\rho_sS_{oc}/S_{oo}\), with value \(\rho_s^2(S_{cc}-S_{oc}^2/S_{oo})\). Averaged over 0.4–0.6 nm⁻¹ it falls at 1.468, where the intensity is 0.136 cm⁻¹ against 0.150 at the true match. Other random arrangements put it between 1.47 and 1.51, and at 0.6–1.0 nm⁻¹ it lies above the match, at 1.65–1.75. At a single wave vector this minimum can even be zero, namely when \(F_c\) is a real multiple of \(F_o\). The position of the minimum, whether of \(Q\) or of the intensity in this band, therefore does not give the skeleton SLD. That can come from independent knowledge of composition and density, or from a fit of the whole parabola \(Q(\rho_L)\) measured on an absolute scale. Its three coefficients fix \(\rho_s\), \(\phi_o\) and \(\phi_c\) if the open pores fill less than half the volume.

## Two impostors

**Incomplete filling.** Suppose there are no closed pores, but a fraction \(\phi_u\) of the volume is open and still empty. Then \(\delta\rho=-\rho_s\chi_u\), and

\[
Q=\rho_s^2\phi_u(1-\phi_u).
\]

This has the same form as the closed-pore result, so the invariant cannot tell the two apart. With the throats cut and the deepest tenth of the film left empty, \(\phi_u=0.026\) and \(Q=0.061\), which would be read as a closed porosity of 2.6 %. "Closed" thus means closed to this liquid under these filling conditions.

**An uneven skeleton.** Let the skeleton SLD be \(\rho_s(1+\varepsilon)\), with \(\varepsilon\) averaging to zero over the skeleton, and let all pores be open and matched to \(\rho_s\). Then \(\delta\rho=\rho_s\varepsilon\) in the skeleton and zero in the pores. The mean vanishes, and

\[
Q=\phi_s\rho_s^2\langle\varepsilon^2\rangle .
\]

An rms unevenness of 10 % gives \(Q=0.018\), which imitates a closed porosity of 0.7 %. To imitate the whole remainder of the example, the unevenness would have to be

\[
\frac{1}{\rho_s}\sqrt{\frac{Q_{\rm match}}{\phi_s}}=\frac{1}{1.550}\sqrt{\frac{0.0842}{0.7402}}\approx22\,\% .
\]

Such an estimate helps to judge a real remainder: unevenness alone can explain a large one only if the solid is very uneven, while a small one proves little.

## From the model to a real film

The composition is that of a hydrogen silsesquioxane dielectric, and the density is a rough value. A total porosity of about a quarter is reasonable for a porous low-k film. Channels of 4 nm radius are wide for such a material, and real pores are neither straight nor uniform. The formulas for \(Q\) do not depend on pore shape, but the intensities quoted in each band do.

The largest of the corrections estimated here is the flat background. Incoherent scattering, mostly from hydrogen, amounts to 0.137 cm⁻¹, and the random mixture of ordinary and deuterated molecules adds 0.010 cm⁻¹. Together they are about as strong as the signal of the matched film near 0.5 nm⁻¹. For an isotropic pattern \(d^3q=4\pi q^2dq\), so a flat background \(B\) left in the data up to \(q_m\) adds

\[
\frac{1}{2\pi^2}\int_0^{q_m}q^2B\,dq=\frac{Bq_m^3}{6\pi^2}.
\]

For \(B=0.147\) cm⁻¹ and \(q_m=2\) nm⁻¹ this is 0.020 cm⁻¹ nm⁻³, or \(0.20\times10^{20}\) cm⁻⁴, more than twice the invariant being sought. The background must be subtracted with care. The finite window acts the other way: 0.1–2.0 nm⁻¹ contains 78 % of the invariant of an isolated sphere of 2 nm radius, so without extrapolation the closed porosity comes out near 2.8 % instead of 3.6 %.

The skeleton density matters as well, because it sets both the match and the conversion of \(Q\) into a porosity. If the skeleton is 10 % denser than assumed, its SLD is 1.705 and the liquid at 1.550 misses it by \(d=-0.155\). The formula for \(Q\) then gives 0.102, which would be read with \(\rho_s=1.550\) as a closed porosity of 4.4 % instead of 3.6 %.

Swelling and hydrogen exchange were not estimated. Apart from the background, the finite window and the skeleton density, the largest of the estimated effects are incomplete filling and an uneven skeleton. Leaving 2 % of the open volume empty raises the apparent closed porosity from 3.6 to 4.1 %, and a 5 % rms unevenness adds 5 % to the invariant. Smaller effects are an error of 0.01 in the deuterated fraction (2 % of the invariant), gas in the closed pores (0.6 %), a temperature drift of 5 K (0.3 %) and a surface roughness of 0.5 nm on a film 1 µm thick (at most 0.7 % of the direction-averaged intensity at 0.5 nm⁻¹ for Gaussian height correlations, reached at a correlation length of 4 nm). Such a film scatters only \(1.5\times10^{-5}\) of the beam per steradian at that \(q\) on the average over directions, and about twice as much with the beam along the channels, so counting statistics also limit how small a closed porosity can be seen. Further values are in the numerical output below.

## Computed values

```
Densities skeleton, C7H8, C7D8: 1.5, 0.87, 0.94 g/cm^3
SLD of HSiO1.5 skeleton: 1.550 1e10 cm^-2
SLD of C7H8 and C7D8: 0.946, 5.645 1e10 cm^-2
Volume fraction of C7D8 at match: 0.1286
Cell edge 48 nm, voxel 0.5 nm
Channels: 12, radius 4.0 nm
Closed spheres: 120, radius 2.0 nm
Open porosity phi_o: 0.2234
Closed porosity phi_c: 0.0364
Skeleton fraction phi_s: 0.7402
I for q 0.2-0.4 nm^-1, dry: 12.8817 cm^-1, matched: 0.3147 cm^-1
I for q 0.4-0.6 nm^-1, dry: 4.4908 cm^-1, matched: 0.1497 cm^-1
I for q 0.9-1.1 nm^-1, dry: 0.1727 cm^-1, matched: 0.1271 cm^-1
Deviation from analytic spheres (rms, relative): 0.0158
Invariant dry: 0.46199 1e20 cm^-4
Invariant matched: 0.08421 1e20 cm^-4
Matched/dry invariant: 0.1823
Closed porosity recovered from residue: 0.0364
Liquid SLD of least invariant: 1.4774 1e10 cm^-2
Least invariant: 0.08330 1e20 cm^-4
Liquid SLD of least I, q 0.4-0.6 nm^-1: 1.4676 1e10 cm^-2
Least I in that band: 0.1360 cm^-1
Throats cut, invariant dry: 0.46832 1e20 cm^-4
Throats cut, invariant matched: 0.0e+00 1e20 cm^-4
No closed pores, unfilled volume fraction: 0.0260
  its invariant: 0.06078 1e20 cm^-4
  closed porosity it imitates: 0.0260
No closed pores, skeleton SLD uneven by 10 % rms
  its invariant: 0.01765 1e20 cm^-4
  closed porosity it imitates: 0.0074
Neglected effects, film with closed pores:
C7D8 fraction off by 0.01: invariant changes 1.86 %
Liquid 5 K off, expansion 0.0011 /K: 0.27 %
2 % of open volume unfilled: apparent phi_c 0.0408
Skeleton uneven by 5 % rms adds 5.3 % to invariant
Unevenness that would imitate all of it: 21.8 % rms
N2 at 1 atm, 298 K in closed pores: SLD 0.0046 1e10 cm^-2
  lowers residue by 0.59 %
Flat incoherent background: 0.1372 cm^-1
Flat H/D mixing background: 0.0099 cm^-1
Surface roughness 0.5 nm, film 1000 nm: 0.74 % of I at 0.5 nm^-1
Scattered fraction per steradian at 0.5 nm^-1: 1.50e-05
Share of sphere invariant in q 0.1-2.0 nm^-1: 0.785
```
